# Sum-rule ceiling on the electronic permittivity of an insulator

## Question

A cubic insulator, considered as a gate dielectric, has plasma energy $E_p=20$ eV and optical gap $E_g=6$ eV. Its macroscopic dielectric function at long wavelength is $\varepsilon(E)$, where $E=\hbar\omega$ and fields vary as $e^{-i\omega t}$. Until part (f) the nuclei are clamped, so that $\varepsilon$ is purely electronic. The optical gap is the onset of absorption: $\mathrm{Im}\,\varepsilon(E)=0$ for $0<E<E_g$. The system starts in its ground state and can only absorb, so $\mathrm{Im}\,\varepsilon\ge 0$ for $E>0$.

**(a)** Express $\varepsilon(0)$ and $E_p^2$ as integrals over $\mathrm{Im}\,\varepsilon$.

**(b)** Find the largest $\varepsilon(0)$ compatible with the given $E_p$ and $E_g$, and state which electrons $E_p$ must count.

**(c)** Explain why distributed oscillator strength gives a smaller value. Evaluate the case of strength spread uniformly from 6 to 30 eV.

**(d)** Does spreading the strength always lower the permittivity?

**(e)** A one-dimensional crystal of independent, spinless electrons has lattice constant $a=5$ bohr, potential $2v_0\cos(2\pi x/a)$ with $v_0=0.20$ hartree, and one filled band. Its smallest direct gap is 0.3937 hartree. Derive its static susceptibility and the corresponding ceiling, and compare them with the susceptibility 0.896 atomic units found from the energy change in a weak, slowly varying potential.

**(f)** The nuclei are released. A phonon at 0.040 eV has ionic plasma energy 0.160 eV. Does the ceiling limit the full static permittivity?

## Model answers

### (a) Two integrals over one spectrum

The polarization follows the field causally, so $\chi(E)=\varepsilon(E)-1$ is analytic in the upper half of the complex energy plane. It vanishes at large $|E|$, and an insulator has no pole at $E=0$. Integrate $\chi(z)/(z-E)$ along the real axis, pass above the pole at $z=E$ on a small semicircle, and close the path with a large arc in the upper half-plane. The total is zero and the large arc contributes nothing. The small semicircle, run clockwise, contributes $-i\pi\chi(E)$. Hence

$$P\!\int_{-\infty}^{\infty}\frac{\chi(E')}{E'-E}\,dE'=i\pi\chi(E),$$

where $P$ denotes the principal value. The imaginary part of this equation is

$$\mathrm{Re}\,\chi(E)=\frac1\pi P\!\int_{-\infty}^{\infty}\frac{\mathrm{Im}\,\chi(E')}{E'-E}\,dE'.$$

A real field produces a real polarization, which makes $\mathrm{Im}\,\chi$ odd in energy. Folding the negative half-axis onto the positive one gives the bracket $1/(E'-E)+1/(E'+E)=2E'/(E'^2-E^2)$, so that

$$\mathrm{Re}\,\varepsilon(E)-1=\frac2\pi P\!\int_0^\infty\frac{E'\,\mathrm{Im}\,\varepsilon(E')}{E'^2-E^2}\,dE'. \tag{1}$$

At $E=0$ this becomes

$$\varepsilon(0)-1=\frac2\pi\int_{E_g}^\infty\frac{\mathrm{Im}\,\varepsilon(E)}{E}\,dE. \tag{2}$$

The second integral comes from the opposite limit. In a field $F$ that oscillates much faster than all electronic transitions, binding forces are negligible beside inertia. The equation of motion $m\ddot x=-eF$ gives $x=eF/(m\omega^2)$. For electron density $n$ the polarization is $-nex=-ne^2F/(m\omega^2)$, and division by $\varepsilon_0F$ yields

$$\varepsilon(E)\to1-\frac{E_p^2}{E^2},\qquad E_p=\hbar\sqrt{\frac{ne^2}{\varepsilon_0m}}.$$

Fields induced by the other electrons are themselves smaller by a factor of order $E_p^2/E^2$ and do not alter this leading term. For $E$ far above all absorption, the denominator in (1) tends to $-E^2$, provided that $\mathrm{Im}\,\varepsilon$ falls fast enough for the remaining integral to converge. Equating the coefficients of $-1/E^2$ gives the f-sum rule

$$\int_{E_g}^\infty E\,\mathrm{Im}\,\varepsilon(E)\,dE=\frac\pi2E_p^2. \tag{3}$$

For $E_p=20$ eV the density is 0.0430 bohr$^{-3}$, or 0.290 electrons per cubic ångström.

### (b) The ceiling

Define the normalized density of oscillator strength

$$g(E)=\frac{2E\,\mathrm{Im}\,\varepsilon(E)}{\pi E_p^2},\qquad g\ge0,\qquad\int_{E_g}^\infty g(E)\,dE=1.$$

The normalization is equation (3). Substituting $\mathrm{Im}\,\varepsilon=\pi E_p^2g/(2E)$ into (2), the factors $2/\pi$ and $\pi/2$ cancel:

$$\varepsilon(0)=1+E_p^2\int_{E_g}^\infty\frac{g(E)}{E^2}\,dE. \tag{4}$$

Wherever $g$ is nonzero, $E\ge E_g$ and therefore $1/E^2\le1/E_g^2$. Since $g$ is non-negative and integrates to one,

$$\varepsilon(0)\le1+\left(\frac{E_p}{E_g}\right)^2=1+\frac{400}{36}=12.1. \tag{5}$$

This is an upper bound and not an estimate of the permittivity. It expresses the conflict between a large gap and a large electronic permittivity: at fixed electron density, doubling the gap divides the ceiling on $\varepsilon(0)-1$ by four.

The electrons counted in $E_p$ must exhaust the strength in the spectrum. If all electrons are counted, (5) holds within the non-relativistic, long-wavelength description used here, but it is loose, because core electrons raise $E_p$ while their strength lies at high energy. A plasma energy near 20 eV is of the size that the valence electrons of an oxide give. If only valence electrons are counted, (5) is no longer a strict bound, for two reasons, and both allow a larger permittivity. It omits the polarization of the cores. It also omits a transfer of strength: for independent electrons, the full sum for a valence electron includes negative terms from downward transitions to core states. Those states are occupied, so these transitions do not occur, and the upward transitions alone sum to more than one. An extreme case is a harmonic well of frequency $\omega_0$ with its two lowest levels filled by independent spinless electrons. The upper electron has downward strength $-1$ and upward strength 2, so in atomic units the polarizability is $2/\omega_0^2$, twice the value $1/\omega_0^2$ that counting the upper electron alone would allow. The lower level there is far from being a deep core.

### (c) Why distributed strength gives less

Write $1/E_g^2$ as $\int g(E)/E_g^2\,dE$, which the normalization permits, and subtract (4) from the ceiling:

$$\Delta=E_p^2\int_{E_g}^\infty g(E)\left(\frac1{E_g^2}-\frac1{E^2}\right)dE. \tag{6}$$

The bracket is zero at $E=E_g$ and positive above it. All strength above the gap therefore adds to the shortfall $\Delta$, which vanishes only if the whole strength is concentrated at the gap.

The physical reason is stiffness. A transition of energy $E$ responds to a static field like an oscillator with restoring constant proportional to $E^2$, so its displacement is proportional to $1/E^2$. The sum rule fixes the total strength but not its position. Strength placed higher counts fully in (3) and weakly in (4).

For strength spread uniformly between $E_g$ and an upper edge $W$, $g=1/(W-E_g)$ and

$$\int_{E_g}^{W}\frac{g}{E^2}\,dE=\frac{1}{W-E_g}\left(\frac1{E_g}-\frac1W\right)=\frac{1}{W-E_g}\,\frac{W-E_g}{E_gW}=\frac1{E_gW}.$$

With $W=30$ eV,

$$\varepsilon(0)=1+\frac{E_p^2}{E_gW}=1+\frac{400}{6\times30}=3.22.$$

The shortfall is $12.11-3.22=8.89$. The response equals that of a single oscillator at $\sqrt{E_gW}=13.4$ eV, more than twice the gap.

The lower half of the strength, from 6 to 18 eV, supplies the fraction

$$\frac{1/6-1/18}{1/6-1/30}=\frac{1/9}{2/15}=\frac56$$

of $\varepsilon(0)-1$, or 83 percent. The upper half supplies the remaining 17 percent.

The position of the upper edge decides how close the model comes to its ceiling:

| Upper edge (eV) | $\varepsilon(0)$ |
|---:|---:|
| 6.6 | 11.10 |
| 10 | 7.67 |
| 20 | 4.33 |
| 30 | 3.22 |
| 50 | 2.33 |

As $W\to E_g$ the formula returns the ceiling. As $W\to\infty$ it gives $\varepsilon(0)\to1$, because a vanishing share of the strength remains at any finite energy. The gap is 6 eV in every row, so the gap and the plasma energy together do not determine the permittivity.

### (d) Spreading about a fixed mean

No. The answer depends on what is held fixed. Let $\bar E=\int E\,g(E)\,dE$ be the mean energy of the strength. The function $1/E^2$ has second derivative $6/E^4>0$, so it lies above its tangent at $\bar E$:

$$\frac1{E^2}\ge\frac1{\bar E^2}-\frac{2(E-\bar E)}{\bar E^3}.$$

On averaging with $g$, the linear term vanishes by the definition of $\bar E$, which leaves

$$\int\frac{g(E)}{E^2}\,dE\ge\frac1{\bar E^2}. \tag{7}$$

Spreading a single line about a fixed mean therefore raises the permittivity: the part moved down gains more than the part moved up loses. In the uniform model $\bar E=18$ eV. A single line there would give $1+400/324=2.23$, below the 3.22 of the spread distribution.

There is no conflict with part (c). There the gap is fixed, and it is the lower edge of the distribution. Strength that leaves the edge can move only upward, which raises the mean energy. The value falls below the ceiling because strength lies above the gap, and not because the spectrum is broad as such.

### (e) A crystal with dispersive bands

In Hartree atomic units the periodic parts $u_n$ of the Bloch states are eigenstates of $H(k)=(p+k)^2/2+V$. Let $p_{n1}=\langle u_n|p+k|u_1\rangle$ and $\omega_n=E_n-E_1$, with band 1 filled, and define the strengths $f_n=2|p_{n1}|^2/\omega_n$.

**Sum rule.** A small shift $\delta$ of $k$ changes $H$ by $\delta(p+k)+\delta^2/2$. To second order the band energy changes by

$$\delta\,\langle u_1|p+k|u_1\rangle+\frac{\delta^2}2-\delta^2\sum_{n>1}\frac{|p_{n1}|^2}{\omega_n}.$$

Comparison with the Taylor series gives $d^2E_1/dk^2=1-\sum_nf_n$. The band is separated by a gap, so $dE_1/dk$ is smooth and periodic, and the average of its derivative over the Brillouin zone is zero. The zone average is therefore $\langle\sum_nf_n\rangle=1$ per electron. The numerical sum is 1.000000.

**Static response.** Apply the potential $\lambda\cos qx=\frac\lambda2(e^{iqx}+e^{-iqx})$ with small $q$. Each exponential couples the filled state at $k$ to states at $k\pm q$. First-order perturbation theory in $q$ gives the overlap of $u_{n,k\pm q}$ with $u_{1,k}$ the magnitude $q|p_{n1}|/\omega_n$. Transitions between two filled states cancel in pairs, since their energy denominators have opposite signs. The two exponentials together change the energy per electron by

$$-2\left(\frac\lambda2\right)^2\left\langle\sum_n\frac{q^2|p_{n1}|^2}{\omega_n^3}\right\rangle=-\frac{\lambda^2q^2}4\left\langle\sum_n\frac{f_n}{\omega_n^2}\right\rangle,$$

where $|p_{n1}|^2=f_n\omega_n/2$ was used. The field amplitude is $\lambda q$ and its mean square is $\lambda^2q^2/2$. An energy $-\frac12\chi F^2$ per unit length thus averages to $-\chi\lambda^2q^2/4$. With $1/a$ electrons per unit length,

$$\chi=\frac1a\left\langle\sum_n\frac{f_n}{\omega_n^2}\right\rangle. \tag{8}$$

This is the microscopic counterpart of (4). Evaluated from the transition strengths, it gives 0.896 atomic units. The energy change in large supercells, extrapolated to $q=0$, uses no transition strengths and gives the same value. The two were tested to agree within 0.2 percent.

**Ceiling.** No $f_n$ is negative, although some vanish by symmetry at $k=0$ and at the zone edge, and no $\omega_n$ is smaller than the smallest direct gap, so

$$\chi\le\frac1{5\times0.3937^2}=1.290\ \text{atomic units}.$$

The crystal reaches 69 percent of this ceiling. The rest is lost mostly because the direct gap varies across the zone, and to a smaller extent because some strength goes to higher bands; both place strength above the smallest gap.

### (f) Released nuclei

No. An ionic oscillator with plasma energy $\Omega$, transverse optical phonon energy $E_{ph}$ (the pole of $\varepsilon$) and damping $\gamma$ adds

$$\varepsilon_{ion}(E)=\frac{\Omega^2}{E_{ph}^2-E^2-i\gamma E},\qquad\varepsilon_{ion}(0)=\frac{\Omega^2}{E_{ph}^2}=\left(\frac{0.160}{0.040}\right)^2=16.0.$$

The damping drops out at $E=0$. Added to the uniform electronic model of part (c), the phonon gives a full static permittivity of $3.22+16.0=19.2$, above the electronic ceiling of 12.1.

No sum rule is violated. The ceiling assumed no absorption below 6 eV, and the phonon absorbs at 0.040 eV. Its strength relative to the electrons is only $(0.160/20)^2=6.4\times10^{-5}$, mainly because the squared ionic plasma energy carries the ionic mass in its denominator. Its numerator carries the squared Born effective charge; in an oxide such as HfO$_2$ a value as large as 0.160 eV needs a charge above the nominal ionic one. The weight $1/E^2$ more than compensates for this. The weighting that makes high-lying electronic strength ineffective is what makes a soft phonon effective.

For a gate oxide, (5) therefore limits the static electronic permittivity, the clamped-nuclei value. A measurement at frequencies far above the phonons and far below the gap approximates it; closer to the gap the electronic response rises and can exceed the static ceiling, over a wide range if the strength is concentrated near the gap, but only within a few meV of the edge in the uniform model of part (c). When $E_p$ counts all electrons, a static permittivity above that limit must draw on absorption below the electronic gap, here by the lattice. When it counts only valence electrons, the limit is not strict, as part (b) explains. The values quoted in these answers are collected in the numerical output.

## Calculated quantities

```
Plasma energy: 20.0 eV
Optical gap: 6.0 eV
Electron density for this plasma energy: 0.04299 bohr^-3
Same density: 0.2901 angstrom^-3
Ceiling minus one, (Ep/Eg)^2: 11.1111 (no unit)
Permittivity ceiling: 12.1111 (no unit)
-- strength spread uniformly from the gap to an upper edge --
Upper edge: 30.0 eV
Permittivity: 3.2222 (no unit)
Shortfall from ceiling: 8.8889 (no unit)
Effective single-oscillator energy: 13.416 eV
Mean energy of the strength: 18.00 eV
Permittivity, one line at the mean: 2.2346 (no unit)
Share of eps-1 from below the mean: 83.33 percent
Tail strength (1-eps)E^2 at 2000 eV: 400.037 eV^2
Permittivity for upper edge 6.6 eV: 11.1010 (no unit)
Permittivity for upper edge 10.0 eV: 7.6667 (no unit)
Permittivity for upper edge 20.0 eV: 4.3333 (no unit)
Permittivity for upper edge 50.0 eV: 2.3333 (no unit)
-- model phonon added to the uniform electronic model --
Ionic plasma energy: 0.160 eV
Phonon energy: 0.040 eV
Phonon damping: 0.004 eV
Ionic/electronic strength: 6.40e-05 (no unit)
Ionic contribution: 16.0000 (no unit)
Full static permittivity: 19.2222 (no unit)
-- one-dimensional model crystal --
Lattice constant: 5.0 bohr
Potential coefficient v0: 0.20 hartree
Smallest direct gap: 0.39371 hartree
Strength sum per electron: 1.000000 (no unit)
Susceptibility from strengths: 0.89603 atomic units
Susceptibility from energy change: 0.89603 atomic units
Susceptibility ceiling from gap: 1.29025 atomic units
Fraction of ceiling reached: 0.6945 (no unit)
```
